**Connected quadruples and CCSD overcorrelation in H₄**

The program splits the FCI quadruple coefficient c4 of minimal-basis H₄ into the product term Q = T2²/2 and the connected amplitude t4. Here R is the bond length, D the distance between the two bonds, and y the amplitude of the double excitation 1α2β→4α3β. For seven squares with R from 2 to 6 bohr it asserts that t4 = −6y² and that restricted CCSD lies below FCI. It compares FCI energies with a separate solver and inserts the CCSD amplitudes into an independent CCSD code, which is also run from its ordinary start at R = 3 bohr. A Hubbard rectangle at very strong repulsion tests the valence-bond law t4 = −6f², where f is the share of the reference coefficient supplied by the second spin pairing. The output shows that t4 cancels 40–42% of Q in the squares, while the CCSD error is largest in size near R = 3.5 bohr, at −0.019 hartree. At R = 4 bohr, both t4 and the error vanish as D grows, although c4 stays near 0.48.

## Verification by program

```python
# Result under test: in minimal-basis H4 the FCI wave function, written as exp(T)|ref>,
# has a connected quadruple amplitude t4 that opposes Q = T2^2/2. For a square
# t4 = -6 y^2 exactly; restricted CCSD omits t4 and its energy falls below FCI.
# Symbols: R = bond length (x), D = distance between bonds (y), c4 = FCI quadruple
# coefficient with <ref|FCI> = 1, w = quadruple weight used in the doubles equations.
# Orbitals 0,1 are occupied and 2,3 empty (called 1,2 and 3,4 in the amplitude list below).
# Amplitudes: p 11->33, q 22->44, r 11->44, s 22->33,
#             x 1a2b->3a4b, y 1a2b->4a3b (a, b = spin up, down).
from itertools import combinations
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, scf, cc, fci

# Replacement operators a+_p a_q for two electrons of one spin in four orbitals
pairs = list(combinations(range(4), 2))
one_spin = np.zeros((4, 4, 6, 6))
for col, occ in enumerate(pairs):
    for q in occ:
        rest = [o for o in occ if o != q]
        for p in range(4):
            if p not in rest:
                new = tuple(sorted(rest + [p]))
                sign = (-1) ** (occ.index(q) + new.index(p))
                one_spin[p, q, pairs.index(new), col] = sign
EA = np.array([[np.kron(one_spin[p, q], np.eye(6)) for q in range(4)] for p in range(4)])
EB = np.array([[np.kron(np.eye(6), one_spin[p, q]) for q in range(4)] for p in range(4)])
E = EA + EB
ref = np.zeros(36)
ref[0] = 1.0

classes = [[(0, 0, 2, 2)], [(1, 1, 3, 3)], [(0, 0, 3, 3)], [(1, 1, 2, 2)],
           [(0, 1, 2, 3), (1, 0, 3, 2)], [(0, 1, 3, 2), (1, 0, 2, 3)]]
T_ops = [sum(0.5 * E[a, i] @ E[b, j] for i, j, a, b in group) for group in classes]
T_cols = np.array([op @ ref for op in T_ops]).T
dets = np.array([EA[g[0][2], g[0][0]] @ EB[g[0][3], g[0][1]] @ ref for g in classes])
quad = EA[2, 0] @ EA[3, 1] @ EB[2, 0] @ EB[3, 1] @ ref
Q_form = np.array([[0.5 * quad @ (A @ (B @ ref)) for B in T_ops] for A in T_ops])
V = np.linalg.qr(T_cols)[0]          # orthonormal singlet doubles


def half_T2_squared(v):
    return v @ Q_form @ v


rng = np.random.default_rng(1)
for _ in range(5):
    v = rng.normal(size=6)
    p, q, r, s, x, y = v
    by_hand = p * q + r * s + x * x + y * y + (x - y) ** 2
    assert abs(half_T2_squared(v) - by_hand) < 1e-12


def hamiltonian(h, g):
    H = np.einsum('pq,pqij->ij', h, E)
    gE = np.einsum('pqrs,rsjk->pqjk', g, E)
    H += 0.5 * np.einsum('pqij,pqjk->ik', E, gE)
    H -= 0.5 * np.einsum('ps,psij->ij', np.einsum('pqqs->ps', g), E)
    return H


def cluster_analysis(H):
    """Ground-state energy, doubles amplitudes, c4, Q and t4 from full diagonalization."""
    values, vectors = np.linalg.eigh(H)
    ground = vectors[:, 0]
    assert ground[0] ** 2 > 0.05
    c = ground / ground[0]
    v, c4 = dets @ c, quad @ c
    # no singles, no triples, and same-spin doubles fixed by the singlet condition
    assert np.max(abs(c - ref - T_cols @ v - c4 * quad)) < 1e-6
    Q = half_T2_squared(v)
    return values[0], v, c4, Q, c4 - Q


def doubles_blocks(H):
    shifted = H - H[0, 0] * np.eye(36)
    return V.T @ shifted @ ref, V.T @ shifted @ quad, V.T @ shifted @ V


def energy_at_weight(blocks, w):
    """Lowest solution of the doubles equations at fixed quadruple weight w."""
    b, d, A = blocks
    M = np.zeros((7, 7))
    M[0, 1:], M[1:, 0], M[1:, 1:] = b, b + w * d, A
    values, vectors = np.linalg.eig(M)
    k = np.argmin(values.real)
    u = vectors[:, k]
    coefficients = (u[1:] / u[0]).real
    return values[k].real, dets @ (V @ coefficients)


def solve_ccsd(blocks, c4):
    def mismatch(w):
        return half_T2_squared(energy_at_weight(blocks, w)[1]) - w
    w = brentq(mismatch, c4 - 0.01, 3.0, xtol=1e-14, rtol=1e-13)
    assert abs(mismatch(w)) < 1e-8
    return (w,) + energy_at_weight(blocks, w)


signs = np.array([[1, 1, 1, 1], [1, 1, -1, -1], [1, -1, 1, -1], [1, -1, -1, 1]], float).T


def h4(R, D, ordinary_start=False):
    atoms = [('H', (0, 0, 0)), ('H', (R, 0, 0)), ('H', (0, D, 0)), ('H', (R, D, 0))]
    mol = gto.M(atom=atoms, basis='sto-3g', unit='Bohr', verbose=0)
    S = mol.intor('int1e_ovlp')
    C = signs / np.sqrt(np.einsum('pi,pq,qi->i', signs, S, signs))
    assert np.max(abs(C.T @ S @ C - np.eye(4))) < 1e-9
    h_ao = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    h = C.T @ h_ao @ C
    g = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), C, C, C, C, optimize=True)
    H = hamiltonian(h, g)
    e_fci, v, c4, Q, t4 = cluster_analysis(H)
    assert abs(e_fci - fci.direct_spin1.kernel(h, g, 4, 4)[0]) < 1e-8
    blocks = doubles_blocks(H)
    assert abs(energy_at_weight(blocks, c4)[0] + H[0, 0] - e_fci) < 1e-8
    w_cc, e_corr, v_cc = solve_ccsd(blocks, c4)

    # Put the amplitudes into an independent restricted CCSD implementation
    mf = scf.RHF(mol)
    mf.mo_coeff, mf.mo_occ = C, np.array([2.0, 2.0, 0.0, 0.0])
    dm = mf.make_rdm1()
    mf.mo_energy = np.diag(C.T @ mf.get_fock(dm=dm) @ C).copy()
    mf.e_tot, mf.converged = mf.energy_tot(dm=dm), True
    solver = cc.CCSD(mf)
    solver.verbose = 0
    eris = solver.ao2mo()
    t1, t2 = np.zeros((2, 2)), np.zeros((2, 2, 2, 2))
    for value, group in zip(v_cc, classes):
        for i, j, a, b in group:
            t2[i, j, a - 2, b - 2] = value
    new1, new2 = solver.update_amps(t1, t2, eris)
    assert np.max(abs(new1)) < 1e-7 and np.max(abs(new2 - t2)) < 1e-6
    assert abs(solver.energy(t1, t2, eris) - e_corr) < 1e-8
    nuc = mol.energy_nuc()
    out = dict(v=v, c4=c4, Q=Q, t4=t4, w=w_cc, v_cc=v_cc, blocks=blocks,
               rhf=H[0, 0] + nuc, fci=e_fci + nuc, ccsd=H[0, 0] + e_corr + nuc)
    out['error'] = out['ccsd'] - out['fci']
    if ordinary_start:
        solver.max_cycle, solver.conv_tol, solver.conv_tol_normt = 300, 1e-10, 1e-7
        solver.kernel()
        assert solver.converged
        assert abs(solver.e_corr - e_corr) < 1e-6
        out['ordinary'] = mf.e_tot + solver.e_corr
    return out


print('H4, STO-3G; lengths in bohr, energies in hartree (Eh)')
print('SQUARES, D = R')
print('   R      c4       Q       t4    -t4/Q   E_FCI/Eh  (CCSD-FCI)/Eh')
squares = {}
for R in (2.0, 2.5, 3.0, 3.5, 4.0, 5.0, 6.0):
    res = squares[R] = h4(R, R, ordinary_start=(R == 3.0))
    p, q, r, s, x, y = res['v']
    assert max(abs(s + 1), abs(p), abs(q), abs(r + res['c4']), abs(x - 2 * y)) < 1e-6
    assert abs(res['t4'] + 6 * y * y) < 1e-6
    assert res['error'] < -1e-4 and res['w'] > res['c4']
    if R >= 3.0:
        assert -res['t4'] / res['Q'] > 0.25
    print(f"{R:5.2f} {res['c4']:8.4f} {res['Q']:8.4f} {res['t4']:8.4f} "
          f"{-res['t4'] / res['Q']:7.3f} {res['fci']:10.5f} {res['error']:11.5f}")
print(f"R=3: CCSD from the ordinary MP2 start = {squares[3.0]['ordinary']:.6f} Eh, "
      f"this work = {squares[3.0]['ccsd']:.6f} Eh")

main = squares[4.0]
names = ('p', 'q', 'r', 's', 'x', 'y')
print('SQUARE R = 4 IN DETAIL')
print('FCI amplitudes : ' + ' '.join(f'{n}={a + 0.0:.4f}' for n, a in zip(names, np.round(main['v'], 8))))
print('CCSD amplitudes: ' + ' '.join(f'{n}={a:.4f}' for n, a in zip(names, main['v_cc'])))
e_cid = main['rhf'] + energy_at_weight(main['blocks'], 0.0)[0]
e_drop = main['rhf'] + energy_at_weight(main['blocks'], main['Q'])[0]
assert e_cid > main['fci'] > main['ccsd'] and e_drop < main['fci']
grid = np.linspace(main['c4'], max(main['w'], main['Q']), 15)
curve = [energy_at_weight(main['blocks'], w)[0] for w in grid]
assert np.all(np.diff(curve) < 0)
b, d, _ = main['blocks']
cosine = b @ d / np.linalg.norm(b) / np.linalg.norm(d)
assert cosine > 0.95
print(f"RHF energy                       = {main['rhf']:.6f} Eh")
print(f"CID energy,  w = 0               = {e_cid:.6f} Eh")
print(f"FCI energy,  w = c4 = {main['c4']:.4f}     = {main['fci']:.6f} Eh")
print(f"CCSD energy, w = {main['w']:.4f}          = {main['ccsd']:.6f} Eh")
print(f"w = Q of exact T2 = {main['Q']:.4f}       = {e_drop:.6f} Eh")
print(f'cosine between couplings b and d = {cosine:.5f}')
to_ev = physical_constants['Hartree energy in eV'][0]
print(f"CCSD - FCI = {main['error']:.6f} Eh = {main['error'] * to_ev:.4f} eV")

print('RECTANGLES, R = 4')
print('   D      c4       Q         t4     -t4/Q  (CCSD-FCI)/Eh')
for D in (4.0, 4.2, 4.5, 5.0, 6.0, 20.0):
    res = main if D == 4.0 else h4(4.0, D)
    if abs(res['t4']) > 1e-3:
        assert res['t4'] * res['error'] > 0
    print(f"{D:5.1f} {res['c4']:8.4f} {res['Q']:8.4f} {res['t4']:10.6f} "
          f"{-res['t4'] / res['Q']:8.4f} {res['error']:12.7f}")
assert abs(res['t4']) < 1e-3 and abs(res['error']) < 1e-4

# Stretched limit: valence-bond law against diagonalization of a Hubbard rectangle
print('STRETCHED LIMIT: Hubbard rectangle, hoppings tx = 1 and ty, repulsion U')
U = 2.0e4
print(f'U/tx = {U:.0f}')
print('ty/tx  lambda     f    -6f^2   t4(diag)  Q(diag)')
C = signs / 2
for ratio in (1.0, 0.7, 0.4, 0.1):
    hop = np.zeros((4, 4))
    for m, n, t in ((0, 1, 1.0), (2, 3, 1.0), (0, 2, ratio), (1, 3, ratio)):
        hop[m, n] = hop[n, m] = -t
    g = U * np.einsum('si,sj,sk,sl->ijkl', C, C, C, C)
    _, v, c4, Q, t4 = cluster_analysis(hamiltonian(C.T @ hop @ C, g))
    j = ratio ** 2
    lam = -(1 - j) + np.sqrt((1 - j) ** 2 + j)
    f = lam / (2 + lam)
    # remaining difference is of first order in hopping/U
    assert abs(t4 + 6 * f * f) < 3e-3
    assert abs(Q - 1 - 6 * f * f) < 3e-3 and abs(c4 - 1) < 3e-3
    print(f'{ratio:4.1f} {lam:8.4f} {f:8.4f} {-6 * f * f:8.4f} {t4:8.4f} {Q:8.4f}')

print('checks complete')
```

Output:

```
H4, STO-3G; lengths in bohr, energies in hartree (Eh)
SQUARES, D = R
   R      c4       Q       t4    -t4/Q   E_FCI/Eh  (CCSD-FCI)/Eh
 2.00   0.0744   0.1278  -0.0535   0.418   -1.93943    -0.00429
 2.50   0.1322   0.2276  -0.0954   0.419   -1.96973    -0.00896
 3.00   0.2221   0.3788  -0.1567   0.414   -1.94452    -0.01515
 3.50   0.3453   0.5830  -0.2376   0.408   -1.91219    -0.01938
 4.00   0.4888   0.8195  -0.3306   0.403   -1.88909    -0.01879
 5.00   0.7474   1.2467  -0.4993   0.400   -1.87050    -0.00982
 6.00   0.8995   1.4994  -0.5998   0.400   -1.86693    -0.00326
R=3: CCSD from the ordinary MP2 start = -1.959669 Eh, this work = -1.959669 Eh
SQUARE R = 4 IN DETAIL
FCI amplitudes : p=0.0000 q=0.0000 r=-0.4888 s=-1.0000 x=-0.4695 y=-0.2348
CCSD amplitudes: p=-0.1847 q=-0.1903 r=-0.3908 s=-0.7799 x=-0.4346 y=-0.3080
RHF energy                       = -1.503878 Eh
CID energy,  w = 0               = -1.869964 Eh
FCI energy,  w = c4 = 0.4888     = -1.889085 Eh
CCSD energy, w = 0.6397          = -1.907879 Eh
w = Q of exact T2 = 0.8195       = -1.931599 Eh
cosine between couplings b and d = 0.99882
CCSD - FCI = -0.018794 Eh = -0.5114 eV
RECTANGLES, R = 4
   D      c4       Q         t4     -t4/Q  (CCSD-FCI)/Eh
  4.0   0.4888   0.8195  -0.330646   0.4035   -0.0187939
  4.2   0.4839   0.6237  -0.139782   0.2241   -0.0127851
  4.5   0.4797   0.5161  -0.036328   0.0704   -0.0058036
  5.0   0.4767   0.4810  -0.004319   0.0090   -0.0009967
  6.0   0.4751   0.4752  -0.000074   0.0002   -0.0000183
 20.0   0.4748   0.4748  -0.000000   0.0000   -0.0000001
STRETCHED LIMIT: Hubbard rectangle, hoppings tx = 1 and ty, repulsion U
U/tx = 20000
ty/tx  lambda     f    -6f^2   t4(diag)  Q(diag)
 1.0   1.0000   0.3333  -0.6667  -0.6664   1.6660
 0.7   0.3561   0.1511  -0.1370  -0.1370   1.1366
 0.4   0.0904   0.0432  -0.0112  -0.0112   1.0108
 0.1   0.0050   0.0025  -0.0000  -0.0000   0.9996
checks complete
```
